# Sinh interface law in a long contact to a two-dimensional channel: test program

```python
# RESULT UNDER TEST
# A long contact on a sheet channel, with interface current density
# J = J0 sinh(V/V0), carries the current per width
#     I = 2 J0 lam sinh(Vc/(2 V0)),   lam = sqrt(V0/(Rs J0)).
# V: channel-to-contact electrochemical potential difference, Vc: its value
# at the contact edge, Rs: sheet resistance, lam: transfer length.
# Independent road: numerical integration of the two circuit equations
# dV/ds = I/sigma, dI/ds = J, with s measured from the open far end.
# Internal units: cm, V, A, s, K; currents are per unit contact width.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# ---------- inputs of the example (rough typical values for GaAs) ----------
temperature = 300.0
density = 2.0e12             # electrons per cm^2
mobility = 5000.0            # cm^2/(V s)
J0 = 20.0                    # A/cm^2
contact_length = 100e-4      # cm
Vc = 0.20                    # V
thickness = 100e-7           # barrier layer, cm
mass_ratio = 0.067
permittivity = 12.9
energy_time = 1e-12          # electron energy relaxation time, s
heat_conductivity = 0.45     # W/(cm K)
wafer = 500e-4               # wafer thickness, cm
breakdown_field = 0.4e6      # V/cm

vt = sc.k * temperature / sc.e
V0 = 2 * vt
Rs = 1 / (sc.e * density * mobility)
lam = np.sqrt(V0 / (Rs * J0))
uc = Vc / V0


def sinh_law(v):
    return J0 * np.sinh(v / V0)


def constant_sheet(v):
    return 1 / Rs


def long_current(v):
    return 2 * J0 * lam * np.sinh(v / (2 * V0))


def march(v_open, v_edge, interface=sinh_law, sheet=constant_sheet):
    """Integrate from the open end until V = v_edge: length, current, path."""
    def circuit(s, y):
        return [y[1] / sheet(y[0]), interface(y[0])]

    def edge(s, y):
        return y[0] - v_edge
    edge.terminal = True
    run = solve_ivp(circuit, (0, 60 * lam), [v_open, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-16, events=edge, dense_output=True)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][1], run.sol


# ---------- long contact: current at several biases ----------
tiny = 1e-6 * V0
worst_current = 0.0
for u in (0.5, 2.0, 4.0, 6.0, 8.0):
    numerical = march(tiny, u * V0)[1]
    worst_current = max(worst_current,
                        abs(numerical / long_current(u * V0) - 1))
assert worst_current < 1e-7

# ---------- profile and depth that collects half the current ----------
path_length, I_num, path = march(tiny, Vc)
worst_profile = 0.0
for depth in np.array([0.1, 0.3, 1.0, 2.0, 4.0]) * lam:
    formula = 4 * V0 * np.arctanh(np.tanh(uc / 4) * np.exp(-depth / lam))
    worst_profile = max(worst_profile,
                        abs(path(path_length - depth)[0] / formula - 1))
assert worst_profile < 1e-6
u_half = 2 * np.arcsinh(0.5 * np.sinh(uc / 2))
half_depth = lam * np.log(np.tanh(uc / 4) / np.tanh(u_half / 4))
half_num = path_length - brentq(lambda s: path(s)[1] - I_num / 2,
                                0, path_length)
assert abs(half_num / half_depth - 1) < 1e-6

# ---------- differential resistance and logarithmic slope ----------
dv = 1e-3 * V0
r_num = 2 * dv / (march(tiny, Vc + dv)[1] - march(tiny, Vc - dv)[1])
r_diff = Rs * lam / np.cosh(uc / 2)
assert abs(r_num / r_diff - 1) < 1e-5
slope_I = np.log(march(tiny, 9 * V0)[1] / march(tiny, 8 * V0)[1])
slope_J = np.log(sinh_law(9 * V0) / sinh_law(8 * V0))
assert abs(slope_I - 0.5) < 1e-3 and abs(slope_J - 1.0) < 1e-3

# ---------- finite length of the example, and the short limit ----------
log_open = brentq(lambda g: march(np.exp(g), Vc)[0] - contact_length,
                  np.log(tiny), np.log(0.5 * V0))
V_open = np.exp(log_open)
deficit_num = 1 - march(V_open, Vc)[1] / long_current(Vc)
deficit = (8 * np.tanh(uc / 4)**2 * np.exp(-2 * contact_length / lam)
           / np.sinh(uc / 2)**2)
V_open_formula = 8 * V0 * np.tanh(uc / 4) * np.exp(-contact_length / lam)
assert abs(deficit_num / deficit - 1) < 0.01
assert abs(V_open / V_open_formula - 1) < 0.01
short_length, short_current, _ = march(0.9999 * Vc, Vc)
assert abs(short_current / (short_length * sinh_law(Vc)) - 1) < 1e-3

# ---------- barrier: thermionic emission plus WKB tunnelling ----------
mass = mass_ratio * sc.m_e
richardson = 4 * np.pi * mass * sc.e * sc.k**2 / sc.h**3 / 1e4
fermi = density * 1e4 * np.pi * sc.hbar**2 / (mass * sc.e)   # V
kappa1 = np.sqrt(2 * mass * sc.e) / sc.hbar / 100            # 1/(cm V^0.5)
nodes, weights = np.polynomial.legendre.leggauss(80)


def wkb_coefficient(v, barrier):
    """WKB exponent is this factor times (energy below the peak)^1.5."""
    low = (barrier + fermi - v / 2) / (thickness / 2)
    high = (barrier + fermi + v / 2) / (thickness / 2)
    return 4 / 3 * kappa1 * (1 / low + 1 / high)


def tunnel_factor(v, barrier):
    """Total flux divided by the flux above the peak (Boltzmann tail)."""
    top = np.sqrt(barrier - v / 2)
    q = top * (nodes + 1) / 2              # q^2 is the energy below the peak
    f = np.exp(q**2 / vt - wkb_coefficient(v, barrier) * q**3) * 2 * q / vt
    return 1 + np.sum(weights * f) * top / 2


def equilibrium_J0(barrier):
    return (2 * richardson * temperature**2 * np.exp(-barrier / vt)
            * tunnel_factor(0.0, barrier))


phi = brentq(lambda b: equilibrium_J0(b) - J0, 0.15, 0.6)
P0, Pc = tunnel_factor(0.0, phi), tunnel_factor(Vc, phi)

# WKB exponent from the barrier shape itself, 0.05 V below the peak
below = 0.05
action = 0.0
for sign in (-1, 1):
    field = (phi + fermi + sign * Vc / 2) / (thickness / 2)
    action += 2 * below / field * quad(
        lambda z: kappa1 * np.sqrt(below * (1 - z)), 0, 1)[0]
assert abs(action / (wkb_coefficient(Vc, phi) * below**1.5) - 1) < 1e-6

# Fermi-Dirac flux above the peak against the sinh law
fd_flux = richardson * temperature**2 * quad(
    lambda z: np.log1p(np.exp(-(phi - Vc / 2) / vt - z))
    - np.log1p(np.exp(-(phi + Vc / 2) / vt - z)), 0, 40, epsabs=0)[0]
boltzmann_flux = (2 * richardson * temperature**2 * np.exp(-phi / vt)
                  * np.sinh(Vc / V0))
fd_change = fd_flux / boltzmann_flux - 1
assert abs(fd_change) < 1e-3

# ---------- charge induced in the channel by the contact voltage ----------
# The contact side of the layer is taken as an ideal metal. A bulk GaAs cap
# with the channel's Fermi energy would shift the peak the other way and
# reverse the sign of the current changes due to charge.
C_layer = permittivity * sc.epsilon_0 / 100 / thickness      # F/cm^2
C_quantum = sc.e**2 * mass / (np.pi * sc.hbar**2) / 1e4      # F/cm^2
C_series = C_layer * C_quantum / (C_layer + C_quantum)
peak_shift = C_layer / (C_layer + C_quantum)
induced = C_series * Vc / sc.e


def extended_laws(polarity, tunnelling):
    """polarity +1: electrons leave the channel, -1: enter it, 0: no charge."""
    def interface(v):
        factor = tunnel_factor(v, phi) / P0 if tunnelling else 1.0
        return sinh_law(v) * factor * np.exp(polarity * peak_shift * v / V0)

    def sheet(v):
        return 1 / Rs + polarity * mobility * C_series * v
    return interface, sheet


def extended_current(polarity, tunnelling):
    interface, sheet = extended_laws(polarity, tunnelling)
    return np.sqrt(2 * quad(lambda v: interface(v) * sheet(v), 0, Vc,
                            epsabs=0, epsrel=1e-10)[0])


for polarity in (1, -1):
    direct = march(tiny, Vc, *extended_laws(polarity, True))[1]
    assert abs(direct / extended_current(polarity, True) - 1) < 1e-6

I = long_current(Vc)


def change(polarity, tunnelling):
    return 100 * (extended_current(polarity, tunnelling) / I - 1)


# ---------- heating and fields ----------
# The electron temperature counts Joule heat only. When electrons leave the
# channel, emission cooling at the edge exceeds the Joule heat, so the net
# changes of electron temperature and edge J are negative.
edge_field = Rs * I
electron_rise = mobility * edge_field**2 * energy_time / vt * temperature
hot_change = (2 + (phi - Vc / 2) / vt) * electron_rise / temperature
lattice_rise = I * Vc / (np.pi * heat_conductivity) * np.log(wafer / lam)
barrier_field = (phi + fermi + Vc / 2) / (thickness / 2)

# ---------- output; 1 A/cm = 100 uA/um, 1 ohm cm = 10 ohm mm ----------
print(f"temperature: {temperature:.0f} K")
print(f"electron density: {density:.1e} cm^-2")
print(f"mobility: {mobility:.0f} cm2/Vs")
print(f"J0: {J0:.1f} A/cm2")
print(f"contact length L: {contact_length*1e4:.0f} um")
print(f"edge voltage Vc: {Vc:.3f} V")
print(f"barrier layer thickness: {thickness*1e7:.0f} nm")
print(f"effective mass: {mass_ratio:.3f} electron masses")
print(f"relative permittivity: {permittivity:.1f}")
print(f"V0 = 2kT/e: {V0:.5f} V")
print(f"Vc/V0: {uc:.4f}")
print(f"sheet resistance Rs: {Rs:.1f} ohm per square")
print(f"specific contact resistance V0/J0: {V0/J0:.3e} ohm cm2")
print(f"transfer length lam: {lam*1e4:.2f} um")
print(f"L/lam: {contact_length/lam:.3f}")
print(f"prefactor 2 J0 lam: {2*J0*lam*100:.3f} uA/um")
print(f"sinh(Vc/(2V0)): {np.sinh(uc/2):.4f}")
print(f"current, formula: {I*100:.4f} uA/um")
print(f"current, circuit equations: {I_num*100:.4f} uA/um")
print(f"current, ohmic law Vc/(Rs lam): {Vc/(Rs*lam)*100:.3f} uA/um")
print(f"interface J at edge: {sinh_law(Vc):.1f} A/cm2")
print(f"low-bias resistance Rs lam: {Rs*lam*10:.3f} ohm mm")
print(f"Vc/I: {Vc/I*10:.3f} ohm mm")
print(f"differential resistance: {r_diff*10:.3f} ohm mm")
print(f"injection length I/J(Vc): {I/sinh_law(Vc)*1e4:.3f} um")
print(f"half-current depth at Vc: {half_depth*1e4:.3f} um")
print(f"half-current depth, low bias: {lam*np.log(2)*1e4:.3f} um")
print(f"ln I rise from 8V0 to 9V0: {slope_I:.4f}")
print(f"ln J rise from 8V0 to 9V0: {slope_J:.4f}")
print(f"voltage at open end: {V_open*1e3:.3f} mV")
print(f"finite-length deficit, formula: {deficit:.3e}")
print(f"finite-length deficit, numerical: {deficit_num:.3e}")
print(f"largest relative error, current: {worst_current:.1e}")
print(f"largest relative error, profile: {worst_profile:.1e}")
print(f"barrier peak above Fermi level (WKB): {phi:.4f} eV")
print(f"channel Fermi energy: {fermi*1e3:.1f} meV")
print(f"WKB tunnelling factor at 0 and Vc: {P0:.3f}, {Pc:.3f}")
print(f"I change, tunnelling bias dependence: {change(0, True):+.2f} %")
print(f"layer capacitance: {C_layer*1e6:.4f} uF/cm2")
print(f"quantum capacitance, zero temperature: {C_quantum*1e6:.3f} uF/cm2")
print(f"induced density at Vc: {induced:.3e} cm^-2")
print(f"induced/channel density: {100*induced/density:.2f} %")
print(f"I change, charge, ideal-metal cap, electrons leaving: {change(1, False):+.2f} %")
print(f"I change, charge, ideal-metal cap, electrons entering: {change(-1, False):+.2f} %")
print(f"I change, both effects, ideal-metal cap, leaving: {change(1, True):+.2f} %")
print(f"I change, both effects, ideal-metal cap, entering: {change(-1, True):+.2f} %")
print(f"J change, Fermi-Dirac statistics: {100*fd_change:+.4f} %")
print(f"lateral field at edge: {edge_field:.1f} V/cm")
print(f"electron heating, Joule heat only (1 ps, rough): {electron_rise:.2f} K")
print(f"edge J change, Joule heat only, no emission cooling: {100*hot_change:+.1f} %")
print(f"lattice heating (rough): {lattice_rise:.2f} K")
print(f"largest barrier field: {barrier_field/1e6:.4f} MV/cm")
print(f"rough breakdown field, input: {breakdown_field/1e6:.1f} MV/cm")
print(f"layer thickness/lam: {thickness/lam:.4f}")

assert barrier_field < breakdown_field
print("all tests passed")
```

Output:

```
temperature: 300 K
electron density: 2.0e+12 cm^-2
mobility: 5000 cm2/Vs
J0: 20.0 A/cm2
contact length L: 100 um
edge voltage Vc: 0.200 V
barrier layer thickness: 100 nm
effective mass: 0.067 electron masses
relative permittivity: 12.9
V0 = 2kT/e: 0.05170 V
Vc/V0: 3.8682
sheet resistance Rs: 624.2 ohm per square
specific contact resistance V0/J0: 2.585e-03 ohm cm2
transfer length lam: 20.35 um
L/lam: 4.914
prefactor 2 J0 lam: 8.141 uA/um
sinh(Vc/(2V0)): 3.3866
current, formula: 27.5692 uA/um
current, circuit equations: 27.5692 uA/um
current, ohmic law Vc/(Rs lam): 15.745 uA/um
interface J at edge: 478.3 A/cm2
low-bias resistance Rs lam: 12.703 ohm mm
Vc/I: 7.254 ohm mm
differential resistance: 3.597 ohm mm
injection length I/J(Vc): 5.764 um
half-current depth at Vc: 5.486 um
half-current depth, low bias: 14.107 um
ln I rise from 8V0 to 9V0: 0.5002
ln J rise from 8V0 to 9V0: 1.0000
voltage at open end: 2.270 mV
finite-length deficit, formula: 2.103e-05
finite-length deficit, numerical: 2.101e-05
largest relative error, current: 7.1e-12
largest relative error, profile: 8.8e-11
barrier peak above Fermi level (WKB): 0.3066 eV
channel Fermi energy: 71.5 meV
WKB tunnelling factor at 0 and Vc: 1.953, 1.884
I change, tunnelling bias dependence: -1.15 %
layer capacitance: 0.1142 uF/cm2
quantum capacitance, zero temperature: 4.484 uF/cm2
induced density at Vc: 1.390e+11 cm^-2
induced/channel density: 6.95 %
I change, charge, ideal-metal cap, electrons leaving: +6.57 %
I change, charge, ideal-metal cap, electrons entering: -6.26 %
I change, both effects, ideal-metal cap, leaving: +5.33 %
I change, both effects, ideal-metal cap, entering: -7.32 %
J change, Fermi-Dirac statistics: -0.0085 %
lateral field at edge: 172.1 V/cm
electron heating, Joule heat only (1 ps, rough): 1.72 K
edge J change, Joule heat only, no emission cooling: +5.7 %
lattice heating (rough): 0.12 K
largest barrier field: 0.0956 MV/cm
rough breakdown field, input: 0.4 MV/cm
layer thickness/lam: 0.0049
all tests passed
```
